# Image force on a screw dislocation near a welded interface, part 2

A straight screw dislocation lies in a film \(x>0\) of shear modulus \(\mu_1\), at distance \(h\) from a weld at \(x=0\) with a neighbour \(x<0\) of shear modulus \(\mu_2\). The line and its Burgers vector, of strength \(b\), are along \(z\), and the only displacement is \(w(x,y)\), along \(z\). One counterclockwise turn about the line raises \(w\) by \(b\). At the weld, \(w\) and the traction \(\sigma_{xz}\) are continuous.

Forces are per unit length, and positive \(F_x\) points away from the interface. A stress \(\sigma_{yz}\) from sources other than the dislocation itself gives

\[
F_x=b\,\sigma_{yz}.
\tag{3}
\]

This is the \(x\) component of \(\mathbf F=(\boldsymbol\sigma\cdot\mathbf b)\times\boldsymbol\xi\), with \(\boldsymbol\xi=\hat{\mathbf z}\). A second screw of strength \(s\) at \((x_0,0)\) gives

\[
F_x=\frac{\mu_1 b s}{2\pi(h-x_0)} .
\tag{4}
\]

For isotropic media, the film field is that of the real screw plus an image \(Kb\) at \(x=-h\). The neighbour sees one screw \(b_2\) at \(x=h\), where

\[
K=\frac{\mu_2-\mu_1}{\mu_2+\mu_1},\qquad
b_2=\frac{2\mu_1}{\mu_1+\mu_2}\,b .
\tag{7}
\]

Thus \(b_2=(1-K)b\). The image force is

\[
F_x=\frac{K\mu_1b^2}{4\pi h}
=\frac{\mu_1b^2}{4\pi h}\,\frac{\mu_2-\mu_1}{\mu_2+\mu_1}.
\tag{8}
\]

With a small core circle around the line removed, the energy per length varies as \(-(K\mu_1b^2/4\pi)\ln h\). Small changes in the moduli give

\[
dK=\frac{2(\mu_1\,d\mu_2-\mu_2\,d\mu_1)}{(\mu_1+\mu_2)^2}
=\frac{1-K^2}{2}\left(\frac{d\mu_2}{\mu_2}-\frac{d\mu_1}{\mu_1}\right).
\tag{9}
\]

The law was tested without images on a discrete elastic sheet: a square grid of unit spacing whose nodes carry \(w\) and are joined by springs with the local shear modulus as stiffness. It extends 180 steps from the origin in each direction and has free outer edges. The energy released when the dislocation moves from \(h-\tfrac12\) to \(h+\tfrac12\) gives a measured \(K\), which agreed with the formula within 0.012.

### Crystals with two shear moduli

Crystals are anisotropic, and the law survives in a useful class of cases. Suppose that both media have a mirror plane normal to the line. Reflection in it reverses \(w\) but leaves displacements in the \(xy\) plane unchanged, so the two kinds of deformation do not couple. A second condition, stated below, is needed as well. The interface fixes the direction of \(x\), so it is a real restriction. A cubic crystal with a (111) interface and the line along \([1\bar10]\), for example, has the mirror plane but in general fails it. The condition is that the stresses separate in both media:

\[
\sigma_{xz}=c_x\frac{\partial w}{\partial x},\qquad
\sigma_{yz}=c_y\frac{\partial w}{\partial y}.
\]

Equilibrium reads \(c_x\partial_x^2w+c_y\partial_y^2w=0\). In each medium define \(X=x\sqrt{c_y/c_x}\). Then \(\partial_x=\sqrt{c_y/c_x}\,\partial_X\), and

\[
c_x\frac{\partial^2w}{\partial x^2}=c_y\frac{\partial^2w}{\partial X^2},
\qquad
c_x\frac{\partial w}{\partial x}=\sqrt{c_xc_y}\,\frac{\partial w}{\partial X}.
\]

The first relation makes \(w\) harmonic in \((X,y)\). The second shows that the traction is that of an isotropic medium with modulus \(m=\sqrt{c_xc_y}\). The interface stays at \(X=0\), and positions along it are not rescaled, so the weld conditions keep their form. The energy also keeps its form, since \(dx=\sqrt{c_x/c_y}\,dX\) gives

\[
\frac12\int\left[c_x(\partial_xw)^2+c_y(\partial_yw)^2\right]dx\,dy
=\frac m2\int\left[(\partial_Xw)^2+(\partial_yw)^2\right]dX\,dy .
\]

The energy therefore varies as \(-(Km_1b^2/4\pi)\ln H\), where \(H\) is \(h\) times a constant. The core circle becomes an ellipse, whose shape does not depend on \(h\). Because \(dH/H=dh/h\),

\[
F_x=\frac{m_1b^2}{4\pi h}\,\frac{m_2-m_1}{m_2+m_1},\qquad
m_i=\sqrt{c_{x,i}\,c_{y,i}} .
\tag{11}
\]

The discrete sheet tested this with film moduli \((c_x,c_y)=(1,1)\), neighbour moduli \((4,1)\) and \(h=6\). The neighbour was made 360 steps wide along \(x\), so that it is as wide as the film in the scaled coordinate. Equation (11) gives \(K=(2-1)/(2+1)=0.333\), and the sheet gave 0.333. Using \(c_x\) alone would have given \(3/5\), and \(c_y\) alone would have given zero.

### A film with a free surface

An epitaxial film ends at a free surface \(x=t\), which attracts the dislocation. Two mirror rules build the field in the film:

- **Weld.** A screw \(s\) at \(x_0>0\) needs a partner \(Ks\) at \(-x_0\). The neighbour then sees \((1-K)s\) at \(x_0\). The matching in Part 1 used \(x_0>0\) and nothing else about the position, so the rule also covers fictitious screws beyond the free surface.
- **Free surface.** A screw \(s\) at \(x_0<t\) needs a partner \(-s\) at \(2t-x_0\).

Each new partner violates the other boundary condition and needs a partner of its own. Starting from the real screw at \(h\), the rules generate four families, with \(n=0,1,2,\dots\):

| position | strength divided by \(b\) |
|---|---|
| \(2nt+h\) | \((-K)^n\) |
| \(2(n+1)t-h\) | \(-(-K)^n\) |
| \(-(2nt+h)\) | \(K(-K)^n\) |
| \(-[2(n+1)t-h]\) | \((-K)^{n+1}\) |

The third and fourth rows are the weld partners of the first and second. The free-surface partner of the third row lies at \(2(n+1)t+h\) with strength \(-K(-K)^n=(-K)^{n+1}\), which is the next member of the first row. The partner of the fourth row lies at \(2(n+2)t-h\) with strength \(-(-K)^{n+1}\), the next member of the second. The partner of the real screw is the first member of the second row. Every screw is thus paired at both boundaries.

Now add the forces. A screw of the first row with \(n\ge1\) lies a distance \(2nt\) to the right of the real one. The fourth row contains a screw of the same strength \((-K)^n\) at \(h-2nt\), the same distance to the left. Their forces cancel. For the third row, \(h-x_0=2(h+nt)\). For the second row, \(h-x_0=-2[(n+1)t-h]\), and the negative strength makes the force positive. The sum is

\[
F_x=\frac{\mu_1b^2}{4\pi}\sum_{n=0}^{\infty}(-K)^n
\left[\frac K{h+nt}+\frac1{(n+1)t-h}\right].
\tag{12}
\]

It converges geometrically for \(|K|<1\). The \(n=0\) term is the weld force plus the pull of the surface. For \(0<K<1\) the terms alternate in sign and decrease in size, and the first is positive. The total force then points towards the free surface at every depth. For \(K<0\) each boundary attracts a dislocation close to it, so there is a position between them where the force passes from negative to positive as \(h\) increases. That balance is unstable.

Equation (12) was tested against a direct solution of the boundary conditions, wave number by wave number, for \((\mu_1,\mu_2,h,t)=(1,\,1.44,\,30,\,100)\), \((1,\,0.25,\,60,\,100)\) and \((125,\,180,\,10,\,1000)\). The relative difference was below \(10^{-6}\) in each case.

### Worked example: a screw in an AlN film

Consider an AlN film on a stiffer substrate with a modulus like that of a hard carbide. The inputs are rough, typical values, treated as exact in the arithmetic that follows:

\[
\mu_1=125\ \text{GPa},\quad \mu_2=180\ \text{GPa},\quad
b=0.311\ \text{nm},\quad h=10\ \text{nm}.
\]

The line and \(b\) lie along an \(a\) direction of the basal plane, and the film grows along \(c\). The image factor is

\[
K=\frac{180-125}{180+125}=0.180 .
\]

Since \(1\ \text{GPa}\,\text{nm}=1\ \text{N/m}\), the force follows directly in N/m:

\[
F_x=\frac{0.1803\times125\times0.311^2}{4\pi\times10}\ \text{N/m}
=17.3\ \text{mN/m}=0.108\ \text{eV/nm}^2 .
\]

By (3), the equivalent shear stress is \(F_x/b=56\) MPa. Retreat from 10 nm to 100 nm, with the free surface still ignored, releases

\[
\frac{K\mu_1b^2}{4\pi}\ln10=F_xh\ln10=2.49\ \text{eV/nm}.
\]

The weld force falls as \(1/h\), from 87 mN/m at 2 nm to 3.5 mN/m at 50 nm. At the larger distances the free surface matters: for a film 1000 nm thick, equation (12) gives 4.4 mN/m at 50 nm and raises the energy released between 10 and 100 nm to 3.0 eV/nm. With \(h\) and \(b\) held at their values above, a line in the stiffer medium would feel \(-25\) mN/m, which is larger in size by \(\mu_2/\mu_1=1.44\) and directed towards the interface. A free surface in place of the substrate would give \(-96\) mN/m. The modest contrast of moduli thus uses 18 % of the largest image force available at this distance.

AlN is piezoelectric, but this dislocation creates no bound charge within linear response. The mirror plane normal to the line reverses the strain of the screw, so a polarization proportional to that strain must be reversed too, and must point along \(z\). It does not vary along \(z\), and its divergence is zero.

### What the simple law leaves out here

Each effect below is sized at \(h=10\) nm with the other inputs held fixed.

**Free surface.** For \(t=1000\) nm, equation (12) gives 18.2 mN/m, an increase of 5.0 %. The direct pull of the surface accounts for \(h/[K(t-h)]=5.6\) %, and the repeated reflections reduce it. At this depth, the size of the correction relative to the weld force grows as the film gets thinner or \(|K|\) gets smaller.

**Anisotropy.** Rough moduli of 120 and 130 GPa for the film and 165 and 195 GPa for the neighbour have geometric means of 124.9 and 179.4 GPa. Equation (11) then changes the force by \(-0.8\) %. This figure reflects only how close these means lie to the 125 and 180 GPa used above, and other input moduli would move it by several per cent.

**Temperature.** If the film softens by 5 % and the neighbour by 3 % at growth temperature, which are assumed values, the force changes by \(+0.3\) %. By (9), \(K\) rises by about \(0.5\times0.97\times0.02=0.01\), or about 5 % of itself. This nearly cancels the 5 % loss in the prefactor \(\mu_1\). The cancellation belongs to the assumed pair: equal softening by 5 % changes the force by \(-5\) %, and the exchanged pair, 3 % for the film and 5 % for the neighbour, changes it by \(-8\) %.

**Misfit stress.** An equal biaxial stress \(\sigma_m\) in the film plane has \(\sigma_{yy}=\sigma_{zz}=\sigma_m\). For a pure screw \(\boldsymbol\sigma\cdot\mathbf b\) is then parallel to the line, and the force vanishes. If \(\mathbf b\) lies in the film plane at an angle \(\alpha\) to the line, the force along \(x\) is \(\sigma_mb\sin\alpha\). A residual strain of 0.1 % and a rough biaxial modulus of 470 GPa give \(\sigma_m=470\) MPa. One degree then yields 2.6 mN/m, or 15 % of the image force, with a sign set by the signs of \(\sigma_m\) and \(\alpha\). This force acts on the edge part of the dislocation, whose motion along \(x\) is climb. The edge part also has its own image force, which is not included.

**Lattice friction.** Glide along \(x\) requires the image stress \(K\mu_1b/(4\pi h)\) to exceed the friction stress \(\tau_f\), if thermal activation is ignored. The condition is

\[
h<\frac{K\mu_1b}{4\pi\tau_f}.
\]

For an assumed \(\tau_f=\mu_1/1000=125\) MPa the limit is 4.5 nm. For \(\tau_f=\mu_1/100\) it is 0.45 nm, about 1.4 Burgers vectors, where the continuum law can no longer be trusted. At 10 nm the image force alone moves the line in neither case.

**Linear elasticity and the weld.** The strain scale of the screw at the interface is \(b/(2\pi h)=0.5\) %, small enough for a linear treatment. It grows as \(1/h\), and the divergence of the force at \(h\to0\) is a failure of the model: the core then overlaps the interface. The weld must also carry the traction

\[
|\sigma_{xz}|=\frac{\mu_1(1+K)b}{2\pi}\frac{|y|}{h^2+y^2}.
\]

The last factor is largest at \(|y|=h\), where it equals \(1/2h\). The peak is \(\mu_1(1+K)b/(4\pi h)=365\) MPa. An interface that slides below this stress is not welded, and it moves the answer towards the attractive free-surface case.

### Relation to real nitride films

The moduli and \(b\) are rough values in the range of AlN on a carbide-like substrate, and the thickness of 1000 nm is a chosen round number. On a substrate with a smaller shear modulus than the film, such as silicon, \(K\) is negative and the interface attracts the line. With the film grown along \(c\), glide along \(x\) is glide on a prismatic plane, and a screw that is dissociated in the basal plane must constrict before it can move that way. The geometry is a strong restriction. A dislocation that threads from the substrate to the surface, roughly normal to the interface, is not described by equation (8). The equation applies to long segments that run parallel to the interface, with \(\mathbf b\) along the line.

How long they must be depends on their ends. Suppose that both ends of a segment of length \(L\) turn straight up, away from the interface, into long arms. Each arm is half of an infinite edge dislocation at distance \(L/2\) from the midpoint of the segment, and by symmetry it gives half the stress of the infinite line there. With Poisson's ratio \(\nu\), and with the weld and the free surface ignored, the two arms together push the midpoint away from the interface with a force per length \(\mu_1b^2/[\pi(1-\nu)L]\). This is small compared with the image force only if \(L\) is much greater than \(4h/[(1-\nu)|K|]\), which is about 300 nm here for \(\nu=0.25\). The formula takes the arms to be long compared with \(L\). A film 1000 nm thick cannot satisfy that for such long segments, so there the formula is a rough estimate.

For a segment that is long enough, the largest of the corrections sized in the previous section is the 15 % from a one-degree departure from screw character at 0.1 % strain, and that is a climb force, which does not drive glide.

Two other influences can weigh more. The first is the error of the moduli. By (8), a change of 5 % in \(\mu_2\) alone changes the force by 13 to 14 %, and opposite changes of 5 % in both moduli change it by 20 to 23 %. The second is the presence of other dislocations. In a uniform medium with the film's modulus, by (4), a parallel screw of the same strength at a distance of 100 nm would exert 19 mN/m, slightly more than the image force. That force acts along the line joining the two screws, so a neighbour at the same depth pushes directly along \(y\) alone. Near the weld, the image of that second screw acts on the line as well. For a neighbour at the same depth and 100 nm away it adds 0.7 mN/m along \(x\), and a regular row of equal screws at that depth and spacing raises the force along \(x\) by 13 %. Equation (8) gives only the force from the line's own image.

At 10 nm the image stress of 56 MPa is less than half of the smaller friction stress assumed above, so the image force alone does not make the segment glide without thermal activation.

### Use in a calculation

The rules here give the force on a long, straight, parallel screw from its own images. Other dislocations can be left out only if their summed force, with that of their images, is small compared with this one. By (4), a single screw of equal strength matches the weld image force at a distance \(2h/|K|\), but the forces of many more distant screws can add up. For the line's own image force, use (8) when \(h\) is large compared with the width of the dislocation core and \(h/[|K|(t-h)]\) is small compared with one. If only the second condition fails, use (12), provided that \(t-h\) is also large compared with the core width. Replace each modulus by its geometric mean, as in (11), when the crystal axes meet the symmetry conditions given there. Cut the force off at a core distance of a few \(b\), and treat results that depend on the cutoff as outside the model. A line with an edge component needs the in-plane elastic problem as well, in which \(K\) alone does not fix the image force. The numerical output lists the inputs and main results of the worked example.

## Table of computed values

```
DISCRETE SHEET (modulus ratio mu2/mu1, distance in grid steps)
 ratio 3.000, distance  6: K from energy +0.4998, formula +0.5000
 ratio 3.000, distance 12: K from energy +0.5036, formula +0.5000
 ratio 1.440, distance  6: K from energy +0.1815, formula +0.1803
 ratio 1.440, distance 12: K from energy +0.1865, formula +0.1803
 ratio 1.000, distance  6: K from energy +0.0019, formula +0.0000
 ratio 1.000, distance 12: K from energy +0.0077, formula +0.0000
 ratio 0.333, distance  6: K from energy -0.4960, formula -0.5000
 ratio 0.333, distance 12: K from energy -0.4882, formula -0.5000
 anisotropic neighbour (4,1), film (1,1), distance 6: K from energy +0.3332, formula +0.3333
EXAMPLE INPUTS (rough typical values)
 film modulus mu1 = 125 GPa, neighbour mu2 = 180 GPa
 b = 0.311 nm, h = 10 nm, film thickness t = 1000 nm
EXAMPLE RESULTS
 image factor K = 0.1803
 transmitted strength b2/b = 0.8197
 circuit around everything / b = 1.00000
 force per length = 17.35 mN/m = 0.1083 eV/nm^2
 equivalent shear stress F/b = 55.8 MPa
 energy released from 10 nm to 100 nm = 2.493 eV/nm
 h =  2 nm: force 86.75 mN/m, stress 278.9 MPa
 h =  5 nm: force 34.70 mN/m, stress 111.6 MPa
 h = 20 nm: force 8.67 mN/m, stress 27.9 MPa
 h = 50 nm: force 3.47 mN/m, stress 11.2 MPa
 same b and h but line in the stiffer medium: -24.98 mN/m
 free surface in place of neighbour: -96.21 mN/m
NEGLECTED EFFECTS
 force with free surface at t = 18.21 mN/m, change +5.0 %
 anisotropic inputs: film 120, 130 GPa; neighbour 165, 195 GPa
 effective moduli 124.9 and 179.4 GPa, K = 0.1790, force change -0.8 %
 assumed hot softening: film 5 %, neighbour 3 %; force change +0.3 %
 residual strain 0.1 %, biaxial modulus 470 GPa, misfit stress 470 MPa
 misfit force, line 1 degree off screw = 2.55 mN/m, 14.7 % of image force
 assumed friction mu1/1000 = 125 MPa: image stress exceeds it only for h < 4.46 nm
 assumed friction mu1/100 = 1250 MPa: image stress exceeds it only for h < 0.45 nm
 lone-screw strain scale at the interface b/(2 pi h) = 0.49 %
 peak shear traction on the weld = 365 MPa
```
